# Fermi Smearing of the Tunnelling Current through an Ultrathin Film

## Problem

Two metals are separated by an insulating film a few nanometres thick. The film's transmission grows with electron energy $E$ as $\exp(cE)$, with $c=10$ per eV. A bias is applied, and the current is compared at two temperatures with the bias, the barrier and the film thickness held fixed.

(a) Find the ratio $J(T)/J(0)$ of the tunnelling current density at temperature $T$ to that at zero temperature, including the electrons' motion parallel to the film.

(b) By what percentage does the current at 300 K exceed its zero-temperature value?

(c) Smearing moves equal numbers of electrons up and down about the Fermi level. Why does the current change at all, and when does the formula fail?

Energies are in eV and measured from the Fermi level of the emitter, the metal that supplies the electrons. The size of the electron charge is $q$, so a bias $V$ lowers the collector's Fermi level to $-qV$. Tunnelling is elastic and conserves momentum parallel to the film. Both metals are at temperature $T$, and their bands extend below the Fermi level by much more than $1/c=0.1$ eV.

## Hints

1. The barrier acts on the energy left for motion across the film. Write the transmission in terms of $E$ and the transverse energy in the film, and do the transverse integral first.

2. Shift the energy variable in the collector's term. What does this say about the role of the bias?

3. With $u=E/k_BT$, the remaining integral contains one dimensionless number, $a=ck_BT$. Check convergence at both ends.

4. The function $e^{az}/(1+e^z)$ is multiplied by a constant when $z$ increases by $2\pi i$. Use a rectangle of that height.

5. For part (c), compare the contribution gained above the Fermi level with the one lost below it.

## Full solution

### The current and its transverse integral

Take one spin and one transverse wave vector $\mathbf k$. States moving towards the film have density $dk_x/2\pi$ per unit length and velocity $(1/\hbar)\,dE/dk_x$. Their product is $dE/(2\pi\hbar)$, so the wave number cancels. The emitter supplies electrons with occupation $f(E)$ and the collector with $f(E+qV)$, where

$$f(E)=\frac{1}{1+e^{E/k_BT}} .$$

Let $m^*$ be the electron mass in the film and $\varepsilon=\hbar^2k^2/2m^*$ the transverse energy there. The sum over transverse wave vectors becomes

$$\frac{d^2k}{(2\pi)^2}=\frac{\pi\,d(k^2)}{4\pi^2}=\frac{m^*}{2\pi\hbar^2}\,d\varepsilon .$$

With a factor 2 for spin, the magnitude of the current density is

$$J=\frac{qm^*}{2\pi^2\hbar^3}\int dE\,[f(E)-f(E+qV)]\int_0^\infty d\varepsilon\,D(E,\varepsilon).$$

Energy $\varepsilon$ is tied up in transverse motion, so the exponential law reads $D=D_0e^{c(E-\varepsilon)}$, where $D_0$ is the transmission at the Fermi level for normal incidence. The upper limit may be taken as infinite because large $\varepsilon$ is exponentially suppressed. Then

$$\int_0^\infty D_0e^{c(E-\varepsilon)}d\varepsilon=\frac{D_0}{c}e^{cE}.$$

Transverse motion contributes the constant $1/c$, which cancels from the temperature ratio.

In the collector's term put $E'=E+qV$:

$$\int e^{cE}f(E+qV)\,dE=e^{-cqV}\int e^{cE'}f(E')\,dE'.$$

This is the emitter's integral times a constant. Therefore

$$J(T)=\frac{qm^*}{2\pi^2\hbar^3}\,\frac{D_0}{c}\left(1-e^{-cqV}\right)S(T),\qquad S(T)=\int_{-\infty}^{\infty}e^{cE}f(E)\,dE .$$

The current depends on bias, also through $D_0$, but the ratio $J(T)/J(0)=S(T)/S(0)$ depends on it, within the exponential law, only if $c$ does. The lower limit $-\infty$ stands for the band bottom and is justified by the deep band.

### The Fermi-smearing integral

At zero temperature all states below the Fermi level are full and those above are empty, so

$$S(0)=\int_{-\infty}^{0}e^{cE}dE=\frac1c .$$

At finite temperature, $E=k_BTu$ gives

$$S(T)=k_BT\,I(a),\qquad I(a)=\int_{-\infty}^{\infty}\frac{e^{au}}{1+e^u}\,du,\qquad a=ck_BT .$$

For large negative $u$ the integrand behaves as $e^{au}$, which requires $a>0$. For large positive $u$ it behaves as $e^{-(1-a)u}$, which requires $a<1$.

Integrate $g(z)=e^{az}/(1+e^z)$ anticlockwise around the rectangle with corners $-R$, $R$, $R+2\pi i$ and $-R+2\pi i$. On the right side $|g|\le e^{aR}/(e^R-1)$, and on the left side $|g|\le e^{-aR}/(1-e^{-R})$. Both bounds vanish as $R\to\infty$ for $0<a<1$, while the sides keep the fixed length $2\pi$.

The lower edge gives $I$. On the upper edge $e^{z}$ is unchanged and $e^{az}$ gains the factor $e^{2\pi ia}$. That edge is traversed from right to left, so it gives $-e^{2\pi ia}I$.

The denominator vanishes inside the rectangle only at $z=i\pi$. The residue is the numerator divided by the derivative of the denominator:

$$\frac{e^{i\pi a}}{e^{i\pi}}=-e^{i\pi a}.$$

The residue theorem now gives

$$I\left(1-e^{2\pi ia}\right)=-2\pi i\,e^{i\pi a}.$$

Since $1-e^{2\pi ia}=-e^{i\pi a}(e^{i\pi a}-e^{-i\pi a})=-2i\,e^{i\pi a}\sin\pi a$, division yields

$$I(a)=\frac{\pi}{\sin\pi a}.$$

Finally $S(T)/S(0)=ck_BT\,I(a)=a\,I(a)$, so

$$\boxed{\frac{J(T)}{J(0)}=\frac{\pi a}{\sin\pi a},\qquad a=ck_BT,\quad 0<a<1.}$$

### The value at 300 K

At 300 K, $k_BT=0.025852$ eV. Hence

$$a=10\times0.025852=0.2585,\qquad \pi a=0.8122,\qquad \sin(\pi a)=0.7258,$$

$$\frac{J(300\ \mathrm K)}{J(0)}=\frac{0.8122}{0.7258}=1.119 .$$

The current exceeds its zero-temperature value by about 12 percent.

A series gives an independent check on the arithmetic. With $x=\pi a$, $\sin x=x(1-x^2/6+x^4/120-\dots)$. Inverting the bracket gives a quartic coefficient $1/36-1/120=7/360$, so

$$\frac{x}{\sin x}=1+\frac{x^2}{6}+\frac{7x^4}{360}+\dots=1+0.1099+0.0085+\dots=1.118+\dots$$

The quadratic term supplies most of the rise. At low temperature the rise therefore grows as $T^2$. For the same $c$ it is 0.7 percent at 77 K, 5.1 percent at 200 K and 23 percent at 400 K. The last value is above the $T^2$ extrapolation from 300 K, $11.9\times(400/300)^2=21$ percent, because the higher terms matter more.

### Why equal numbers do not cancel

The area of the occupied tail above the Fermi level is

$$\int_0^\infty f\,dE=k_BT\left[-\ln(1+e^{-u})\right]_0^\infty=k_BT\ln2=17.9\ \mathrm{meV}.$$

Because $1-f(E)=f(-E)$, the area of emptied states below is the same. The transmission does not weight them equally. Relative to the zero-temperature current, the two contributions are

$$c\int_0^\infty e^{cE}f\,dE=0.255,\qquad c\int_{-\infty}^0e^{cE}(1-f)\,dE=0.136 .$$

Their difference, 0.119, is the rise found above. The weight $e^{cE}$ is the transmission integrated over transverse energy, apart from a constant. If that integral did not depend on $E$, the upward and downward changes would cancel.

At large bias, where the collector term is negligible, the extra current does not mean that most electrons tunnel from above the Fermi level. Their share of the emitter's current is $0.255/1.119=23$ percent. The integrand $e^{cE}f(E)$ is largest where its logarithmic derivative vanishes. Since $d\ln f/dE=-(1-f)/k_BT$, this requires $1-f=a$, or

$$E_{\rm peak}=k_BT\ln\frac{a}{1-a}=-27\ \mathrm{meV}.$$

This peak lies below the Fermi level whenever $a<1/2$. At small bias the collector term cancels most of the emitter's flux from below the Fermi level, and the picture changes although the ratio does not. The share of the net current from above the emitter's Fermi level is 67 percent at 1 mV, where the net integrand peaks at $+13$ meV, 47 percent at 50 mV and 24 percent at 0.3 V.

### Where the formula fails

The formula diverges as $a\to1$, which for $c=10$ per eV occurs at 1160 K. There the transmission rises as fast as the Fermi tail falls. The divergence belongs to the unlimited exponential, since a real transmission cannot exceed one. Well before that temperature the energy dependence of $c$ takes over, and the error can have either sign. For the film of Variation 1, the WKB slope $c$ grows from 10 per eV at the Fermi level to 18 per eV at $\phi-qV=0.8$ eV and falls again at higher energy, where only the thin upper part of the barrier remains. In the wave solution, reflection at the collector interface adds oscillations above 0.8 eV, with local slopes above 21 per eV near 1.4 eV. Electrons above 0.8 eV carry 42 percent of the current at 800 K and 89 percent at 900 K. The full ratio stays within about 3 percent of the formula up to 700 K and then runs far above it: 4.3 against 2.6 at 800 K, and 32 against 3.7 at 900 K. Electrons passing over the top of that trapezoid, meaning those whose normal energy $E-\varepsilon$ exceeds the top, carry less than 1 percent of the current even at 1100 K. With the image attraction of Variation 1, which lowers the top to about 2.4 eV, a WKB estimate gives about 11 percent at 1100 K and a ratio about 7 percent above the formula at 700 K. These two figures are rough: solving the wave equation with the image lowering capped at 1.5 or 4 eV near the interfaces gives 6 to 7 percent at 1100 K, and a ratio 2 to 7 percent below the same formula at 700 K. For a barrier of 1.0 eV of the same thickness at 0.5 V, without images, the share is already 4 percent at 600 K.

A shallow emitter band is a different failure. If the band bottom lies only about 0.1 eV below the Fermi level, the integral for $S(0)$ is cut off within its main range. For $c=10$ per eV at 300 K, a deep collector band and a bias large enough for the collector term to be negligible, this cut alone raises the rise from 12 to 19 percent. If the transverse energy is also limited by the emitter band, with equal masses in emitter and film, the rise becomes 45 percent. A depth of about 0.5 eV brings it back to 12.4 percent, or to 15.7 percent if the emitter mass is one fifth of the film mass. These figures keep the Fermi level fixed relative to the band bottom and the barrier. In a parabolic band at fixed electron density the Fermi level falls on warming, by 6 meV at 300 K for a depth of 0.1 eV. The values 19, 45 and 12.4 percent then become 8.5, 28 and 11.1 percent, so even the sign of the error depends on the emitter. It also depends on bias: at fixed Fermi level the values 19 and 45 percent become 9.7 and 23.5 percent at 50 mV, and 11.3 and 19 percent at 1 mV. The formula should not be used for such a degenerate semiconductor.

## Variation 1: an alumina-like film

**Question.** A film between two metals has barrier height $\phi=2.8$ eV at the emitter, mass $m^*=0.23$ electron masses, thickness $d=5.2$ nm and bias 2.0 V. Find $c$. How good is the single-exponential law for this barrier?

**Solution.** The potential falls linearly across the film with slope $F=qV/d=0.385$ eV/nm, a field of 3.85 MV/cm. Let $s=\sqrt{2m^*}/\hbar=2.457\ \mathrm{nm^{-1}eV^{-1/2}}$. For normal incidence below the whole barrier, the WKB approximation gives $D\sim e^{-g(E)}$ with

$$g(E)=2s\int_0^d\sqrt{\phi-Fx-E}\,dx=\frac{4s}{3F}\left[(\phi-E)^{3/2}-(\phi-qV-E)^{3/2}\right].$$

The slope of $\ln D$ is $-dg/dE$. At the Fermi level,

$$c=\frac{2s}{F}\left[\sqrt\phi-\sqrt{\phi-qV}\right]=\frac{2(2.457)}{0.3846}(1.6733-0.8944)=9.95\ \mathrm{eV^{-1}}.$$

The simple law then predicts a rise of 11.8 percent at 300 K. But $c$ itself grows with energy:

$$b=\frac{dc}{dE}=\frac{s}{F}\left[\frac1{\sqrt{\phi-qV}}-\frac1{\sqrt\phi}\right]=3.32\ \mathrm{eV^{-2}}.$$

Solving the wave equation for this trapezoid with Airy functions, and integrating over total and transverse energy, gives $2.98\times10^{-7}$ A/cm² at zero temperature and $3.30\times10^{-7}$ A/cm² at 300 K. Both metals have the free-electron mass and a band depth of 5.0 eV, and $\psi$ and $\psi'/m$ are taken as continuous at both interfaces. The rise is 10.7 percent, about one percentage point below the simple law. This figure depends on the assumed band depth through the interface factors: it is 11.0 percent for 3.5 eV and 10.1 percent for 11.7 eV. It also depends on the matching rule: with $\psi'$ continuous instead of $\psi'/m$, the zero-temperature current is $0.83\times10^{-7}$ A/cm² and the rise is 9.0 percent. All full-barrier values below use $\psi'/m$.

The growth of $c$ explains most of this difference. Let $h(E)$ be the transmission integrated over $\varepsilon$. Pairing energies $\pm E$ gives, to leading order in temperature,

$$\int hf\,dE-\int_{-\infty}^0h\,dE=\int_0^\infty[h(E)-h(-E)]f\,dE\simeq\frac{\pi^2}{6}(k_BT)^2h'(0),$$

where $\int_0^\infty u\,du/(1+e^u)=\pi^2/12$ was used. If $D$ depends only on $E-\varepsilon$, then $h(E)=\int_{-\infty}^E D(E')dE'$ and $h'(0)=D_0$. This slightly simplifies the full barrier, whose interface factors also depend on the metal wave numbers. The extra current is therefore set by $D_0$ at this order, while the zero-temperature current is proportional to

$$\int_0^\infty yD(-y)\,dy\simeq D_0\int_0^\infty y\,e^{-cy}\left(1+\frac{by^2}{2}\right)dy=\frac{D_0}{c^2}\left(1+\frac{3b}{c^2}\right).$$

The bracket is $1+3(3.32)/(9.95)^2=1.10$. Because $c$ is smaller below the Fermi level, deeper electrons contribute more than the simple law allows. The reference current grows by about a tenth, and the leading relative rise falls by about a tenth, which is about one percentage point.

The full solution supports this estimate. Its normal-incidence transmission at the Fermi level is $D_0=7.16\times10^{-15}$, and the current prefactor $qm^*/2\pi^2\hbar^3$ is $3.722\times10^9$ A/(cm² eV²). The simple law gives

$$J(0)=\frac{(3.722\times10^9)(7.16\times10^{-15})}{(9.95)^2}=2.69\times10^{-7}\ \mathrm{A/cm^2},$$

so the full current is larger by a factor $2.98/2.69=1.11$. The interface factors shift this number with the band depth, from 1.08 for 3.5 eV to 1.17 for 11.7 eV; the WKB transmission alone gives 1.10. The collector term is negligible here, since $e^{-cqV}=2.3\times10^{-9}$.

The trapezoid omits the attraction of an electron to its image charges in the metals. With a rough optical permittivity of 3.0, a WKB calculation including this attraction raises $c$ to 10.5 per eV. The simple law then gives a rise of 13.3 percent. Integrating the WKB transmission with its energy-dependent slope gives 12.1 percent, against 10.7 percent without images. The WKB transmission itself increases about sixteenfold, a factor that runs from 14 to 21 for permittivities from 3.2 to 2.7. Solving the wave equation with the image lowering capped at 1.5 or 4 eV near the interfaces gives a factor of 9 to 13 and a rise of 11.1 to 11.5 percent. In each case the temperature ratio is far less sensitive to this correction than the absolute current is.

## Variation 2: a barrier that changes with temperature

**Question.** Suppose the electron distribution stayed at its zero-temperature form, but the barrier of Variation 1 were lowered uniformly by $\delta$. What $\delta$ would imitate the smearing? How does thermal expansion compare?

**Solution.** The WKB exponent depends on $\phi-E$, so lowering the barrier by $\delta$ has the same effect as raising the electron energy by $\delta$. The transmission is multiplied by $e^{c\delta}$ to leading order. Equating this factor to the smearing ratio of the simple law gives

$$\delta=\frac1c\ln\frac{J(T)}{J(0)}=\frac{\ln(1.1178)}{9.95}=0.0112\ \mathrm{eV}.$$

A barrier drop of 11 meV, only 0.4 percent of the barrier height, is enough. In the full barrier calculation at zero temperature, this drop raises the current by 11.0 percent rather than 11.8 percent. Lowering the barrier also increases $c$ by $b\delta=0.037$ per eV, which reduces the factor $1/c^2$ in the current by about 0.7 percent and accounts for most of the difference.

For thermal expansion, assume that the thickness increases by 0.10 percent between zero temperature and 300 K, a rough value. At fixed bias and barrier height, $g$ is proportional to $d$. Since $g=33.8$ at the Fermi level, it increases by 0.034. The slope $c$ is also proportional to $d$, so $1/c^2$ falls by a further 0.2 percent. The full calculation gives a current change of $-3.5$ percent, opposite in sign to the smearing.

### Comparison with a real film

The parameters are rough values for alumina grown by atomic layer deposition between metals. The field is about half of a rough breakdown field of 8 MV/cm. Barrier height and mass vary with the electrodes and the deposition process, and the absolute current depends on them exponentially, so the calculated current is not a prediction for a particular sample. The slope $c$ also rests on a parabolic band for electrons up to 2.8 eV below the conduction-band edge, deep in the gap. In a two-band (Franz) dispersion the squared decay constant carries an extra factor $1-y/E_g$, where $y$ is the depth below the band edge and $E_g$ the gap. For gaps of 6.5 to 8.8 eV this lowers $c$ to between 5.4 and 7.6 per eV and the WKB rise at 300 K to between 2 and 6 percent, whether the mass is kept or rescaled to preserve $g$. The rise itself is therefore not a prediction for alumina either. A comparison of temperature ratios also relies on the assumption that the barrier is fixed. If it fell by 11 meV on warming, the simple law would give a combined rise of roughly $1.12^2-1=25$ percent instead of 12 percent; the full barrier gives 23 percent.

Real films may also conduct through traps, which the model leaves out. The smearing adds $3.2\times10^{-8}$ A/cm² to the calculated current. A trap current of that size at 300 K, frozen out at low temperature, would double the apparent rise. A measured increase of 12 percent would therefore not by itself identify Fermi smearing. The barrier shift, the expansion and the trap current would have to be bounded separately.

## Calculated quantities

```
HEADLINE CASE
slope c = 10.0 per eV; temperature = 300 K
kB T = 0.025852 eV
a = c kB T = 0.25852 (no unit)
x = pi a = 0.81216 rad; sin x = 0.72578
J(T)/J(0) = 1.11903; rise = 11.90 percent
series term x^2/6 = 0.10994
series term 7x^4/360 = 0.00846
gain above Fermi level = 0.25549 of J(0)
loss below Fermi level = 0.13646 of J(0)
states moved each way, kB T ln 2 = 17.92 meV
peak of integrand at E = -27.24 meV
rise at 77 K = 0.73 percent
rise at 200 K = 5.06 percent
rise at 400 K = 22.59 percent
formula diverges (a = 1) at 1160 K
FILM EXAMPLE (rough alumina-like inputs)
barrier = 2.8 eV; film mass = 0.23 electron masses
thickness = 5.2 nm; bias = 2.0 V; metal band depth = 5.0 eV
sqrt(2 m_e)/hbar = 5.1232 per nm per sqrt(eV)
sqrt(2 m*)/hbar = 2.4570 per nm per sqrt(eV)
field = 3.85 MV/cm
rough breakdown field = 8.0 MV/cm
WKB exponent at Fermi level = 33.81 (no unit)
WKB slope c = 9.951 per eV
growth of slope dc/dE = 3.32 per eV^2
rise from simple law = 11.78 percent
rise from full barrier = 10.69 percent
transmission at Fermi level = 7.162e-15 (no unit)
current prefactor = 3.7221e+09 A/(cm^2 eV^2)
J(0), simple law = 2.692e-07 A/cm^2
J(0), full barrier = 2.978e-07 A/cm^2
J(300 K), full barrier = 3.296e-07 A/cm^2
NEGLECTED EFFECTS
optical permittivity for images = 3.0 (rough)
slope c with image force = 10.528 per eV
rise with that slope = 13.31 percent
image force multiplies transmission by 16.32
weight below band bottom exp(-c EF) = 2.5e-22
collector term exp(-c V) = 2.3e-09
barrier drop imitating the rise = 11.19 meV
full-barrier rise from that drop = 11.00 percent
assumed thermal expansion = 0.10 percent
current change from it = -3.53 percent
trap current equal to smearing gain = 3.18e-08 A/cm^2
```
